# How a transverse zero-point energy changes a symmetric barrier's frequency: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: a transverse mode Omega(s), in its ground state, changes
the squared frequency of a symmetric barrier from omega_b^2 to
    omega_eff^2 = omega_b^2 - hbar Omega''(0)/(2 m).
s: path coordinate; q: transverse coordinate; m: common mass;
V(s,q) = V0(s) + m Omega(s)^2 q^2/2; V0''(0) = -m omega_b^2.
Dimensionless tests use hbar = m = omega_b = 1 unless stated otherwise.
The example uses eV and nm; frequencies are given as hbar times frequency.
Its Nb-like energies are rough model inputs, not computed material data.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq


def position_matrix(size):
    off = np.sqrt(np.arange(1, size) / 2.0)
    return np.diag(off, 1) + np.diag(off, -1)


def even_square(size):
    x = position_matrix(2 * size + 2)
    return (x @ x)[:2 * size:2, :2 * size:2]


def saddle_frequency(omega0, curvature, cubic=0.0, level=0, ns=18, nq=14):
    """Frequency from a resonance of the truncated two-dimensional saddle.

    The rotation s = exp(i pi/4) x turns the inverted oscillator into
    -i times an ordinary oscillator. Only even states in x are needed.
    """
    x2 = even_square(ns)
    q_large = position_matrix(nq + 2)
    q1 = q_large[:nq, :nq]
    q2 = (q_large @ q_large)[:nq, :nq]
    hs = np.diag(-1j * (2 * np.arange(ns) + 0.5))
    hq = np.diag(omega0 * (np.arange(nq) + 0.5))
    ham = np.kron(hs, np.eye(nq)) + np.kron(np.eye(ns), hq)
    ham = ham + np.kron(1j * x2, 0.5 * omega0 * curvature * q2
                        + 0.5 * cubic * q1)
    values = np.linalg.eigvals(ham)
    target = omega0 * (level + 0.5) - 0.5j
    return -2 * values[np.argmin(abs(values - target))].imag


def transmission(energies, step, barrier, quantum, lead_quantum,
                 hbar2_over_m, channels):
    """Coupled-channel transmission from the transverse ground state.

    energies are absolute; quantum is hbar Omega on the path grid.
    Uniform leads and even transverse states are used.
    """
    energies = np.asarray(energies, dtype=float)
    hop = hbar2_over_m / (2 * step**2)
    levels = lead_quantum * (2 * np.arange(channels) + 0.5)
    q2 = even_square(channels)
    identity = np.eye(channels)
    cosine = 1 - (energies[:, None] - levels) / (2 * hop)
    root = np.sqrt((cosine**2 - 1).astype(complex))
    phase = np.where(cosine < 1, cosine + root, cosine - root)
    self_energy = -hop * phase[:, :, None] * identity
    width = np.where(cosine < 1, 2 * hop * phase.imag, 0.0)
    green = None
    last = len(barrier) - 1
    for i in range(len(barrier)):
        coupling = 0.5 * (quantum[i]**2 - lead_quantum**2) / lead_quantum
        local = np.diag(levels + 2 * hop + barrier[i]) + coupling * q2
        matrix = energies[:, None, None] * identity - local
        if i == 0:
            matrix = matrix - self_energy
        else:
            matrix = matrix - hop**2 * green
        if i == last:
            matrix = matrix - self_energy
        green = np.linalg.inv(matrix)
        if i == 0:
            across = green
        else:
            across = -hop * (green @ across)
    return np.sum(width * abs(across[:, :, 0])**2, axis=1) * width[:, 0]


# Saddle cut off at s^2 q^2: leading law and its nonadiabatic correction.
test_omega = 3.0
test_curv = 0.05
residuals = []
for sign in (-1, 1):
    g = sign * test_curv
    squared = saddle_frequency(test_omega, g)**2
    assert abs(squared - (1 - g / 2)) < 1e-4
    residuals.append(squared - (1 - g / 2))
predicted = -test_curv**2 / (8 * (test_omega**2 + 1))
residual_ratio = np.mean(residuals) / predicted
assert abs(residual_ratio - 1) < 0.05
excited_squared = saddle_frequency(test_omega, test_curv, level=1)**2
assert abs(excited_squared - (1 - 1.5 * test_curv)) < 5e-4

# Path curvature and its resonance shift.
cubic = 0.1
bend_shift = saddle_frequency(test_omega, 0.0, cubic) - 1
bend_formula = -cubic**2 / (4 * test_omega * (test_omega**2 + 4))
assert abs(bend_shift / bend_formula - 1) < 0.03


def descent_slope(s, q):
    force_q = test_omega**2 * q + 0.5 * cubic * s**2
    force_s = -s + cubic * s * q
    return force_q / force_s


path = solve_ivp(descent_slope, (1e-3, 0.05), [0.0],
                 rtol=1e-8, atol=1e-14)
assert path.success
path_curvature = 2 * path.y[0, -1] / 0.05**2
assert abs(path_curvature / (-cubic / (test_omega**2 + 2)) - 1) < 1e-3

# Without reflection symmetry the adiabatic top moves and another term enters.
# Nonadiabatic coupling then also shifts the frequency at first order in hbar;
# that shift is not included here.
small_hbar, slope, second, third = 0.01, 1.0, 1.5, 1.2


def tilted(s):
    bare = -0.5 * s**2 + third * s**3 / 6
    return bare + 0.5 * small_hbar * (3 + slope * s + 0.5 * second * s**2)


delta = 1e-3
top = brentq(lambda s: (tilted(s + delta) - tilted(s - delta))
             / (2 * delta), -0.1, 0.1)
tilted_squared = -(tilted(top + delta) - 2 * tilted(top)
                   + tilted(top - delta)) / delta**2
naive_squared = 1 - small_hbar * second / 2
shifted_squared = naive_squared - third * small_hbar * slope / 2
assert abs(top - small_hbar * slope / 2) < 2e-4
assert abs(tilted_squared - shifted_squared) < 2e-4
assert abs(tilted_squared - naive_squared) > 4e-3

# Scattering through a two-dimensional barrier, for both curvature signs.
scatter_rows = []
height = 6.0
inverse_width = 1 / np.sqrt(2 * height)
grid = np.linspace(-28, 28, 1401)
shape = 1 / np.cosh(inverse_width * grid)**2
for lead, rise in ((4.0, 2.0), (6.0, -2.0)):
    peak = height + 0.5 * (lead + rise)
    energy_step = 0.1
    probs = transmission([peak - energy_step, peak, peak + energy_step],
                         grid[1] - grid[0], height * shape,
                         lead + rise * shape, lead, 1.0, 8)
    logit = np.log(probs / (1 - probs))
    measured = 4 * np.pi * energy_step / (logit[2] - logit[0])
    omega_second = -2 * rise * inverse_width**2
    expected = np.sqrt(1 - omega_second / 2)
    assert abs(measured / expected - 1) < 0.004
    assert abs(probs[1] - 0.5) < 0.04
    scatter_rows.append((omega_second, measured, expected, probs[1]))

# Worked example: proton hop between tetrahedral sites, Nb-like regime.
ev = const.e
hbar2_m = const.hbar**2 / const.m_p / ev * 1e18
kt_per_kelvin = const.k / ev
lattice = 0.330
half_hop = lattice / (4 * np.sqrt(2))
barrier_ev, well_ev, saddle_ev, temperature = 0.15, 0.16, 0.20, 300.0
rise_ev = saddle_ev - well_ev
kt = kt_per_kelvin * temperature


def bare_barrier(s):
    return barrier_ev * (1 - (s / half_hop)**2)**2


def mode_quantum(s):
    return well_ev + rise_ev * np.cos(np.pi * s / (2 * half_hop))**2


mode_second = -rise_ev * np.pi**2 / (2 * half_hop**2)
bare_squared = hbar2_m * 4 * barrier_ev / half_hop**2
change_squared = -hbar2_m * mode_second / 2
bare_freq = np.sqrt(bare_squared)
eff_freq = np.sqrt(bare_squared + change_squared)

# Transverse slices are diagonalized on a sinc grid.
q_step = 0.002
q_index = np.arange(-35, 36)
difference = q_index[:, None] - q_index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3,
                   2 * (-1.0)**difference / safe**2)
kinetic = kinetic * hbar2_m / (2 * q_step**2)


def slice_state(s):
    stiffness = mode_quantum(s)**2 / hbar2_m
    potential = bare_barrier(s) + 0.5 * stiffness * (q_index * q_step)**2
    values, vectors = np.linalg.eigh(kinetic + np.diag(potential))
    vector = vectors[:, 0]
    return values[0], vector * np.sign(vector[35])


ds = 0.002
slice_energy = [slice_state(j * ds)[0] for j in range(-2, 3)]
slice_curvature = np.dot([-1, 16, -30, 16, -1], slice_energy) / (12 * ds**2)
slice_freq = np.sqrt(-hbar2_m * slice_curvature)
assert abs(slice_freq / eff_freq - 1) < 1e-4

place, ds = half_hop / 2, 0.0002
change = slice_state(place + ds)[1] - slice_state(place - ds)[1]
derivative_norm = np.dot(change, change) / (2 * ds)**2
mode_slope = -rise_ev * np.pi / (2 * half_hop) * np.sin(
    np.pi * place / half_hop)
norm_formula = (mode_slope / mode_quantum(place))**2 / 8
assert abs(derivative_norm / norm_formula - 1) < 2e-3

# Full resonance for the example's local quadratic and s^2 q^2 terms.
omega_ratio = saddle_ev / bare_freq
scaled_second = hbar2_m * mode_second / bare_squared
resonance = bare_freq * saddle_frequency(omega_ratio, scaled_second)
larger_basis = bare_freq * saddle_frequency(
    omega_ratio, scaled_second, ns=22, nq=18)
basis_shift = larger_basis - resonance
correction = -(hbar2_m * mode_second)**2 / (
    8 * (saddle_ev**2 + bare_squared))
corrected_freq = np.sqrt(eff_freq**2 + correction)
assert abs(basis_shift) < 1e-5
assert abs(larger_basis / corrected_freq - 1) < 0.003

# Parabolic thermal factors, checked by their defining integral.
def thermal_parabola(freq):
    angle = freq / (2 * kt)
    assert 0 < angle < np.pi
    return angle / np.sin(angle)


bare_factor = thermal_parabola(bare_freq)
eff_factor = thermal_parabola(eff_freq)
scaled_energy = np.linspace(-20, 20, 8001)
u_eff = eff_freq / kt
thermal_integral = simpson(u_eff * np.exp(-u_eff * scaled_energy)
                           / (1 + np.exp(-2 * np.pi * scaled_energy)),
                           x=scaled_energy)
assert abs(thermal_integral / eff_factor - 1) < 1e-4

# Finite barrier: adiabatic one-dimensional and coupled two-dimensional.
height_ad = barrier_ev + rise_ev / 2
path_energy = np.linspace(2e-4, height_ad + 0.40, 401)


def finite_factor(points, two_dimensional):
    s = np.linspace(-half_hop, half_hop, points)
    quantum = mode_quantum(s)
    potential = bare_barrier(s)
    channels = 5
    if not two_dimensional:
        potential = potential + (quantum - well_ev) / 2
        quantum = np.full_like(s, well_ev)
        channels = 1
    probability = transmission(path_energy + well_ev / 2, s[1] - s[0],
                               potential, quantum, well_ev,
                               hbar2_m, channels)
    weight = np.exp((height_ad - path_energy) / kt) / kt
    return simpson(probability * weight, x=path_energy)


factor_1d = finite_factor(241, False)
factor_2d = finite_factor(241, True)
mesh_shift = finite_factor(361, True) - factor_2d
assert abs(factor_2d / factor_1d - 1) < 0.03
assert abs(mesh_shift / factor_2d) < 0.005

# Other neglected effects, sized with the same model numbers.
excited_freq = np.sqrt(bare_squared + 3 * change_squared)
excited_weight = np.exp(-saddle_ev / kt)
two_mode_freq = np.sqrt(bare_squared + 2 * change_squared)
arc_radius = lattice / 4
arc_shift = -(hbar2_m / arc_radius**2) * (
    saddle_ev**2 + 2 * bare_squared)**2 / (
    4 * saddle_ev * bare_freq * (saddle_ev**2 + 4 * bare_squared))
well_freq = np.sqrt(hbar2_m * (8 * barrier_ev / half_hop**2
                              - mode_second / 2))
well_factor = 2 * np.sinh(well_freq / (2 * kt)) / (well_freq / kt)
reorganization, phonon = 0.05, 0.02
lag = 2 * reorganization * hbar2_m / half_hop**2
host_matrix = np.array([[-eff_freq**2 + lag, -np.sqrt(lag) * phonon],
                        [-np.sqrt(lag) * phonon, phonon**2]])
host_freq = np.sqrt(-np.linalg.eigvalsh(host_matrix)[0])


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("DIMENSIONLESS TESTS")
show("Second-order residual, numerical/formula", residual_ratio)
show("Excited-mode squared frequency", excited_squared)
show("Non-symmetric case: adiabatic squared frequency", tilted_squared)
show("Non-symmetric case: formula with moved top", shifted_squared)
show("Non-symmetric case: formula without moved top", naive_squared)
for second_value, measured, expected, prob in scatter_rows:
    print(f"Scattering, Omega''={second_value:.4f}: frequency "
          f"{measured:.5f}, formula {expected:.5f}, T(top) {prob:.4f}")
print("EXAMPLE: ROUGH INPUTS")
show("Lattice parameter", lattice, "nm")
show("Half hop length a", half_hop, "nm")
show("Bare barrier height", barrier_ev, "eV")
show("Transverse quantum in well", well_ev, "eV")
show("Transverse quantum at saddle", saddle_ev, "eV")
show("Temperature", temperature, "K")
show("Thermal energy kT", kt, "eV")
show("hbar^2/m for proton", hbar2_m, "eV nm^2")
print("EXAMPLE: BARRIER FREQUENCY")
show("hbar Omega''(0)", mode_second, "eV/nm^2")
show("(hbar omega_b)^2", bare_squared, "eV^2")
show("Added term -hbar^3 Omega''/(2m)", change_squared, "eV^2")
show("Bare hbar omega_b", bare_freq, "eV")
show("Adiabatic hbar omega_eff", eff_freq, "eV")
show("Relative frequency change", 100 * (eff_freq / bare_freq - 1), "%", 3)
show("Frequency from transverse slices", slice_freq, "eV")
show("Frequency from truncated local saddle", larger_basis, "eV")
show("Shift on enlarging resonance basis", basis_shift, "eV", 2)
show("Frequency with nonadiabatic correction", corrected_freq, "eV")
print("EXAMPLE: TUNNELLING AND HEIGHT")
show("Adiabatic barrier height", height_ad, "eV")
show("Boltzmann factor from height change", np.exp(-rise_ev / (2 * kt)))
show("Parabolic thermal factor, bare frequency", bare_factor)
show("Parabolic thermal factor, effective frequency", eff_factor)
show("Crossover temperature, bare",
     bare_freq / (2 * np.pi * kt_per_kelvin), "K", 4)
show("Crossover temperature, effective",
     eff_freq / (2 * np.pi * kt_per_kelvin), "K", 4)
show("Finite-barrier factor, adiabatic 1D", factor_1d)
show("Finite-barrier factor, coupled 2D", factor_2d)
show("Shift of 2D factor on refining mesh", mesh_shift, "", 2)
print("EXAMPLE: OTHER NEGLECTED EFFECTS")
show("Excited/ground transverse weight at saddle", excited_weight, "", 3)
show("Barrier frequency with mode excited once", excited_freq, "eV")
show("Barrier frequency with two equal modes", two_mode_freq, "eV")
show("Path-arc radius assumed", arc_radius, "nm")
show("Second-order path-arc shift (coupling too strong)", arc_shift, "eV", 3)
show("Adiabatic well quantum along path", well_freq, "eV")
show("Rate factor from quantum well motion, harmonic", well_factor, "", 4)
show("Host reorganization energy assumed", reorganization, "eV")
show("Host phonon quantum assumed", phonon, "eV")
show("Barrier frequency with delayed host", host_freq, "eV")
print("finished without a failed check")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 91, in <module>
    assert abs(squared - (1 - g / 2)) < 1e-4
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's resonance test, not in the physics. The transverse matrices use the oscillator coordinate sqrt(Omega0) q, but the coupling was written as if they held q itself, which made the s^2 q^2 term too large by a factor Omega0 and the s^2 q term too large by sqrt(Omega0). Both terms are now converted to the matrix coordinate. No tested quantity or tolerance is changed.

The change:

```diff
@@ -30,9 +30,13 @@
     The rotation s = exp(i pi/4) x turns the inverted oscillator into
     -i times an ordinary oscillator. Only even states in x are needed.
+    The transverse matrices hold y = sqrt(omega0) q, so the potential
+    omega0 curvature s^2 q^2/2 + cubic s^2 q/2 is rewritten in y.
     """
     x2 = even_square(ns)
-    q_large = position_matrix(nq + 2)
-    q1 = q_large[:nq, :nq]
-    q2 = (q_large @ q_large)[:nq, :nq]
+    y_large = position_matrix(nq + 2)
+    y1 = y_large[:nq, :nq]
+    y2 = (y_large @ y_large)[:nq, :nq]
+    q1 = y1 / np.sqrt(omega0)
+    q2 = y2 / omega0
     hs = np.diag(-1j * (2 * np.arange(ns) + 0.5))
     hq = np.diag(omega0 * (np.arange(nq) + 0.5))
```

The mended program passes:

```
DIMENSIONLESS TESTS
Second-order residual, numerical/formula: 0.99421
Excited-mode squared frequency: 0.92491
Non-symmetric case: adiabatic squared frequency: 0.98644
Non-symmetric case: formula with moved top: 0.9865
Non-symmetric case: formula without moved top: 0.9925
Scattering, Omega''=-0.3333: frequency 1.07992, formula 1.08012, T(top) 0.5151
Scattering, Omega''=0.3333: frequency 0.91237, formula 0.91287, T(top) 0.5179
EXAMPLE: ROUGH INPUTS
Lattice parameter: 0.33 nm
Half hop length a: 0.058336 nm
Bare barrier height: 0.15 eV
Transverse quantum in well: 0.16 eV
Transverse quantum at saddle: 0.2 eV
Temperature: 300 K
Thermal energy kT: 0.025852 eV
hbar^2/m for proton: 4.15e-05 eV nm^2
EXAMPLE: BARRIER FREQUENCY
hbar Omega''(0): -58.003 eV/nm^2
(hbar omega_b)^2: 0.0073167 eV^2
Added term -hbar^3 Omega''/(2m): 0.0012036 eV^2
Bare hbar omega_b: 0.085538 eV
Adiabatic hbar omega_eff: 0.092305 eV
Relative frequency change: 7.91 %
Frequency from transverse slices: 0.092305 eV
Frequency from truncated local saddle: 0.092201 eV
Shift on enlarging resonance basis: -8.6e-14 eV
Frequency with nonadiabatic correction: 0.092222 eV
EXAMPLE: TUNNELLING AND HEIGHT
Adiabatic barrier height: 0.17 eV
Boltzmann factor from height change: 0.46133
Parabolic thermal factor, bare frequency: 1.6602
Parabolic thermal factor, effective frequency: 1.8271
Crossover temperature, bare: 158 K
Crossover temperature, effective: 170.5 K
Finite-barrier factor, adiabatic 1D: 1.797
Finite-barrier factor, coupled 2D: 1.7954
Shift of 2D factor on refining mesh: -7.3e-06
EXAMPLE: OTHER NEGLECTED EFFECTS
Excited/ground transverse weight at saddle: 0.000437
Barrier frequency with mode excited once: 0.10453 eV
Barrier frequency with two equal modes: 0.09861 eV
Path-arc radius assumed: 0.0825 nm
Second-order path-arc shift (coupling too strong): -0.00384 eV
Adiabatic well quantum along path: 0.12585 eV
Rate factor from quantum well motion, harmonic: 2.325
Host reorganization energy assumed: 0.05 eV
Host phonon quantum assumed: 0.02 eV
Barrier frequency with delayed host: 0.085812 eV
finished without a failed check
```
